# The Butler-Volmer equation from potential-dependent barriers, with its limits: a numerical check

```python
"""Butler-Volmer kinetics of O + e- <-> R from crossing free-energy curves.

Result under test (anodic current positive, f = F/RT, eta = E - E_eq):
  j    = j0 [exp((1-alpha) f eta) - exp(-alpha f eta)]
  j0   = F k0 c_O^(1-alpha) c_R^alpha
  E_eq = E_formal + (RT/F) ln(c_O/c_R)
alpha: transfer coefficient, k0: standard rate constant,
c_O, c_R: concentrations, E_formal: formal potential.
The curves are parabolas in a dimensionless coordinate x; molar energies
are in kJ/mol, potentials in V, current densities in A/m^2.
"""
import numpy as np
from scipy.constants import R as GAS, physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

FARADAY = physical_constants["Faraday constant"][0]
T = 298.15
RT = GAS * T / 1000.0            # kJ/mol
FK = FARADAY / 1000.0            # kJ/mol per volt
f = FK / RT                      # 1/V
K_O, K_R = 160.0, 360.0          # kJ/mol
A = 10.0                         # m/s
E_formal = 0.300                 # V
c_O, c_R = 100.0, 20.0           # mol/m^3
m = 5e-5                         # mass-transfer coefficient, m/s

# Free energy of each well, including its width, floor at zero
well_O = -RT * np.log(quad(lambda x: np.exp(-K_O * x**2 / RT), -1, 1)[0])
well_R = -RT * np.log(quad(lambda x: np.exp(-K_R * (1 - x)**2 / RT), 0, 2)[0])
offset = well_O - well_R         # floor of R: equal free energies at E_formal
assert abs(offset - 0.5 * RT * np.log(K_O / K_R)) < 1e-7


def crossing(E):
    """Coordinate and height of the crossing at potential E."""
    shift = -FK * (E - E_formal)
    x = brentq(lambda y: K_O * y**2 + shift - K_R * (1 - y)**2 - offset,
               0, 1, xtol=1e-14, rtol=1e-15)
    return x, K_O * x**2 + shift


def curve_rates(E):
    """Reduction and oxidation rate constants from the full curves."""
    top = crossing(E)[1]
    G_O = well_O - FK * (E - E_formal)
    G_R = well_R + offset
    return A * np.exp(-(top - G_O) / RT), A * np.exp(-(top - G_R) / RT)


def curve_current(E, cO=c_O, cR=c_R):
    k_red, k_ox = curve_rates(E)
    return FARADAY * (k_ox * cR - k_red * cO)


# Transfer coefficient from slopes, against the change of the rates
x0, top0 = crossing(E_formal)
s_O, s_R = 2 * K_O * x0, 2 * K_R * (1 - x0)
alpha = s_O / (s_O + s_R)
barrier0 = top0 - well_O
k0 = curve_rates(E_formal)[0]
h = 1e-4
up, down = curve_rates(E_formal + h), curve_rates(E_formal - h)
alpha_fd = -np.log(up[0] / down[0]) / (2 * h * f)
anodic_fd = np.log(up[1] / down[1]) / (2 * h * f)
assert abs(alpha_fd - alpha) < 1e-5
assert abs(anodic_fd - (1 - alpha)) < 1e-5


def linear_rates(E):
    """Rate constants with a constant transfer coefficient."""
    d = f * (E - E_formal)
    return k0 * np.exp(-alpha * d), k0 * np.exp((1 - alpha) * d)


# First neglected term of the barrier: even part of the deviation
alpha_prime = 2 * (K_O * s_R + K_R * s_O) / (s_O + s_R)**3   # mol/kJ
d = 0.04
for i in (0, 1):
    even = 0.5 * sum(np.log(curve_rates(E_formal + s * d)[i]
                            / linear_rates(E_formal + s * d)[i])
                     for s in (1, -1))
    predicted = -0.5 * alpha_prime * (FK * d)**2 / RT
    assert abs(even / predicted - 1) < 0.01

# Nernst equation from the zero of the full-curve current
for cO, cR in ((100.0, 20.0), (5.0, 200.0), (300.0, 1.0)):
    root = brentq(curve_current, -0.2, 0.8, args=(cO, cR), xtol=1e-13)
    nernst = E_formal + np.log(cO / cR) / f
    assert abs(root - nernst) < 1e-9
    j0_law = FARADAY * k0 * cO**(1 - alpha) * cR**alpha
    k_red, k_ox = linear_rates(root)
    assert abs(FARADAY * k_red * cO / j0_law - 1) < 1e-6
    assert abs(FARADAY * k_ox * cR / j0_law - 1) < 1e-6

E_eq = brentq(curve_current, -0.2, 0.8, xtol=1e-13)
j0 = FARADAY * k0 * c_O**(1 - alpha) * c_R**alpha
j0_curve = FARADAY * curve_rates(E_eq)[0] * c_O
assert abs(j0_curve / j0 - 1) < 0.02    # curvature of the barrier remains


def bv(eta):
    return j0 * (np.exp((1 - alpha) * f * eta) - np.exp(-alpha * f * eta))


def tafel(eta):
    if eta > 0:
        return j0 * np.exp((1 - alpha) * f * eta)
    return -j0 * np.exp(-alpha * f * eta)


# Overpotential form against the difference of the two one-way currents
for eta in (-0.2, -0.05, 0.003, 0.05, 0.2):
    k_red, k_ox = linear_rates(E_eq + eta)
    direct = FARADAY * (k_ox * c_R - k_red * c_O)
    assert abs(direct / bv(eta) - 1) < 1e-6

# Tafel slopes and the overpotential where the Tafel error is 1 percent
slope_a = np.log(10) / ((1 - alpha) * f)
slope_c = np.log(10) / (alpha * f)
eta_1pc = np.log(101) / f
for sign, slope in ((1, slope_a), (-1, slope_c)):
    measured = 0.01 / np.log10(bv(sign * 0.21) / bv(sign * 0.20))
    assert abs(measured / slope - 1) < 0.002   # small back reaction remains
    found = brentq(lambda e: tafel(sign * e) / bv(sign * e) - 1.01, 0.02, 0.3)
    assert abs(found - eta_1pc) < 1e-8

# Linear limit: expansion, and slope of the full-curve current
for eta in (-0.005, 0.005):
    x = f * eta
    series = 1 + (1 - 2*alpha) * x / 2 + (1 - 3*alpha + 3*alpha**2) * x**2 / 6
    assert abs(bv(eta) / (j0 * x) - series) < 1e-4
slope_curve = (curve_current(E_eq + h) - curve_current(E_eq - h)) / (2 * h)
assert abs(slope_curve / (f * j0_curve) - 1) < 1e-4
R_ct = 1 / (f * j0)

# Depletion at the surface: solve the balance, compare with closed form
eta_t = 0.2
k_red, k_ox = linear_rates(E_eq + eta_t)
j_transport = bv(eta_t) / (1 + (k_ox + k_red) / m)
solved = brentq(lambda j: j - FARADAY * (k_ox * (c_R - j / (FARADAY * m))
                - k_red * (c_O + j / (FARADAY * m))), 0, 2 * bv(eta_t))
assert abs(solved / j_transport - 1) < 1e-6

print(f"Temperature T = {T:.2f} K")
print(f"RT = {RT:.4f} kJ/mol; RT/F = {1000 / f:.3f} mV")
print(f"Curve constants K_O = {K_O:.0f}, K_R = {K_R:.0f} kJ/mol")
print(f"Prefactor A = {A:.0f} m/s; formal potential = {E_formal:.3f} V")
print(f"c_O = {c_O:.0f}, c_R = {c_R:.0f} mol/m^3; m = {m:.1e} m/s")
print(f"Well free energies, floor at zero: O {well_O:.3f}, R {well_R:.3f} kJ/mol")
print(f"Floor offset d of R = {offset:.3f} kJ/mol")
print(f"Crossing at formal potential: x = {x0:.4f}, height {top0:.3f} kJ/mol")
print(f"Slopes there: s_O = {s_O:.2f}, s_R = {s_R:.2f} kJ/mol")
print(f"alpha from slopes = {alpha:.4f}; from rates = {alpha_fd:.4f}")
print(f"1 - alpha = {1 - alpha:.4f}; from oxidation rates = {anodic_fd:.4f}")
print(f"alpha' = {alpha_prime:.6f} mol/kJ")
print(f"Barrier from state free energy = {barrier0:.3f} kJ/mol")
print(f"Standard rate constant k0 = {k0:.4e} m/s")
print(f"E_eq from zero of full-curve current = {E_eq:.5f} V")
print(f"E_eq from Nernst equation = {E_formal + np.log(c_O/c_R)/f:.5f} V")
print(f"Exchange current density j0 = {j0:.5f} A/m^2 = {100*j0:.3f} uA/cm^2")
print(f"Exchange current density, full curves = {j0_curve:.5f} A/m^2")
print(f"R_ct = {R_ct:.4f} ohm m^2 = {1e4 * R_ct:.0f} ohm cm^2")
print(f"Tafel slope: anodic {1000*slope_a:.1f}, cathodic {1000*slope_c:.1f} mV/decade")
print(f"Tafel error is 1 percent at |eta| = {1000 * eta_1pc:.1f} mV")
print("Current densities in A/m^2:")
print("eta/mV  Butler-Volmer      Tafel     linear  full curves")
for eta in (-0.2, -0.1, -0.05, -0.01, 0.01, 0.05, 0.1, 0.2):
    print(f"{1000*eta:6.0f} {bv(eta):14.5f} {tafel(eta):10.5f}"
          f" {j0*f*eta:10.5f} {curve_current(E_eq + eta):12.5f}")
for eta in (-0.01, 0.01):
    print(f"Linear law / Butler-Volmer - 1 at {1000*eta:.0f} mV ="
          f" {100 * (j0*f*eta/bv(eta) - 1):.2f} percent")
for eta in (-0.2, -0.1, 0.1, 0.2):
    print(f"Butler-Volmer / full curves - 1 at {1000*eta:.0f} mV ="
          f" {100 * (bv(eta)/curve_current(E_eq + eta) - 1):.2f} percent")
print(f"With depletion at {1000*eta_t:.0f} mV: j = {j_transport:.5f} A/m^2,"
      f" lower by {100 * (1 - j_transport/bv(eta_t)):.2f} percent")
print("success")
```

Printed output:

```
Temperature T = 298.15 K
RT = 2.4790 kJ/mol; RT/F = 25.693 mV
Curve constants K_O = 160, K_R = 360 kJ/mol
Prefactor A = 10 m/s; formal potential = 0.300 V
c_O = 100, c_R = 20 mol/m^3; m = 5.0e-05 m/s
Well free energies, floor at zero: O 3.746, R 4.752 kJ/mol
Floor offset d of R = -1.005 kJ/mol
Crossing at formal potential: x = 0.5979, height 57.199 kJ/mol
Slopes there: s_O = 191.33, s_R = 289.51 kJ/mol
alpha from slopes = 0.3979; from rates = 0.3979
1 - alpha = 0.6021; from oxidation rates = 0.6021
alpha' = 0.002072 mol/kJ
Barrier from state free energy = 53.453 kJ/mol
Standard rate constant k0 = 4.3204e-09 m/s
E_eq from zero of full-curve current = 0.34135 V
E_eq from Nernst equation = 0.34135 V
Exchange current density j0 = 0.02197 A/m^2 = 2.197 uA/cm^2
Exchange current density, full curves = 0.02182 A/m^2
R_ct = 1.1694 ohm m^2 = 11694 ohm cm^2
Tafel slope: anodic 98.3, cathodic 148.7 mV/decade
Tafel error is 1 percent at |eta| = 118.6 mV
Current densities in A/m^2:
eta/mV  Butler-Volmer      Tafel     linear  full curves
  -200       -0.48629   -0.48649   -0.17103     -0.44202
  -100       -0.10128   -0.10339   -0.08552     -0.09994
   -50       -0.04085   -0.04766   -0.04276     -0.04084
   -10       -0.00827   -0.02565   -0.00855     -0.00824
    10        0.00895    0.02777    0.00855      0.00886
    50        0.06078    0.07091    0.04276      0.05881
   100        0.22420    0.22887    0.08552      0.20704
   200        2.38316    2.38415    0.17103      1.88161
Linear law / Butler-Volmer - 1 at -10 mV = 3.40 percent
Linear law / Butler-Volmer - 1 at 10 mV = -4.50 percent
Butler-Volmer / full curves - 1 at -200 mV = 10.01 percent
Butler-Volmer / full curves - 1 at -100 mV = 1.33 percent
Butler-Volmer / full curves - 1 at 100 mV = 8.29 percent
Butler-Volmer / full curves - 1 at 200 mV = 26.66 percent
With depletion at 200 mV: j = 2.32568 A/m^2, lower by 2.41 percent
success
```
